# Vacancy-wind correction to the Kirkendall velocity in a random binary alloy

In a random alloy of A and B whose atoms move by exchange with vacancies, Manning's theory gives the Kirkendall velocity

\[ v=\frac{\varphi}{f_0}\,(D_A^*-D_B^*)\,\frac{\partial c_A}{\partial x}. \]

This is \(1/f_0\) times Darken's value at the same tracer diffusivities \(D_i^*\), thermodynamic factor \(\varphi\) and concentration gradient. Here \(c_A+c_B=1\) are atomic fractions and \(f_0\) is the tracer correlation factor of the pure lattice. For fcc, \(1/f_0=1.280\). The factor does not depend on composition, although the corrections to the two separate intrinsic fluxes do. If each species has a fixed exchange rate, the factor becomes exact when the two rates are nearly equal. At larger contrast it is in general an approximation, which is tested below by simulation.

Let \(J_i\) be the number of atoms of species \(i\) crossing unit area per unit time, measured relative to the local lattice planes. The site density \(N\) is constant, and dislocations and other sinks keep the vacancies at equilibrium, so no force acts on the vacancies themselves. Linear response then reads

\[ J_i=\sum_j L_{ij}X_j,\qquad X_i=-\frac{\partial\mu_i}{\partial x},\qquad L_{AB}=L_{BA}. \]

Define \(\varphi=(c_A/kT)\,d\mu_A/dc_A\) and write \(c'=\partial c_A/\partial x\). The Gibbs–Duhem relation \(c_A\,d\mu_A+c_B\,d\mu_B=0\) fixes the second force once the first is known:

\[ X_A=-\frac{kT\varphi}{c_A}\,c',\qquad X_B=-\frac{c_A}{c_B}X_A=+\frac{kT\varphi}{c_B}\,c'. \]

Darken's approximation gives each species its tracer mobility and no cross term: \(L_{ii}=Nc_iD_i^*/kT\), \(L_{AB}=0\). It omits the fact that all atoms share the same vacancies. If vacancies stream past an atom, they reach it more often from the upstream side, and the atom is carried against the stream whatever its own force. Manning's result follows from two postulates about this vacancy wind.

The first postulate is that the wind acts as one additional force \(W\), equal for both species and linear in the applied forces:

\[ J_i=\frac{Nc_iD_i^*}{kT}(X_i+W),\qquad W=\omega_AX_A+\omega_BX_B. \]

Reading off the cross coefficients gives \(L_{AB}=Nc_AD_A^*\omega_B/kT\) and \(L_{BA}=Nc_BD_B^*\omega_A/kT\). Their equality requires \(\omega_A/(c_AD_A^*)=\omega_B/(c_BD_B^*)\), so that

\[ \omega_j=\gamma\,\frac{c_jD_j^*}{\bar D},\qquad \bar D=c_AD_A^*+c_BD_B^*, \]

with one unknown number \(\gamma\). A very dilute species makes no wind of its own, since \(\omega_j\to0\) as \(c_j\to0\), and a force on it alone moves it with its tracer mobility, as it must.

The second postulate fixes \(\gamma\). Apply the same force \(X\) to all atoms. Then \(W=\gamma X\), and the total flux is \(N\bar D(1+\gamma)X/kT\). In a pure crystal the sum of all atomic displacements is minus the displacement of the vacancy, whose walk is uncorrelated. The total mobility is therefore larger than the tracer mobility by \(1/f_0\). The postulate is that the same ratio holds in the alloy, with \(\bar D\) in place of the single tracer diffusivity. Hence

\[ \gamma=\frac{1}{f_0}-1=\frac{1-f_0}{f_0}\equiv g,\qquad L_{ij}=\frac{Nc_iD_i^*}{kT}\left[\delta_{ij}+g\,\frac{c_jD_j^*}{\bar D}\right]. \]

The number \(f_0\) comes from the walk of one vacancy around a tagged atom at the origin. After a jump of the tagged atom, the vacancy sits directly behind it. The symmetry about the jump direction makes the mean next displacement parallel to the last one, with mean cosine \(t\). Jumps \(m\) apart then have mean cosine \(t^m\), and

\[ f_0=1+2\sum_{m\ge1}t^m=\frac{1+t}{1-t}. \]

Let \(\mathbf r_j\) be the twelve neighbour vectors and \(\hat{\mathbf r}_j\) their directions. If the vacancy is at \(\mathbf r_1\), the last jump was along \(-\hat{\mathbf r}_1\); if the next exchange is with the vacancy at \(\mathbf r_j\), the next jump is along \(+\hat{\mathbf r}_j\). Let \(G(\mathbf r)\) be the expected number of visits of a free walk to a site at distance \(\mathbf r\) from its start. Visits to \(\mathbf r_j\) before the origin is reached number \(G(\mathbf r_1-\mathbf r_j)-G(\mathbf r_1)G(\mathbf r_j)/G(0)\), and each leads to the origin with probability 1/12. The subtracted term is the same for all \(j\) and drops out because \(\sum_j\hat{\mathbf r}_j=0\). With \(G(\mathbf r)=\langle e^{i\mathbf k\cdot\mathbf r}/(1-\lambda)\rangle_{\mathbf k}\), \(\lambda=\tfrac1{12}\sum_je^{i\mathbf k\cdot\mathbf r_j}\), and an average over the twelve choices of \(\mathbf r_1\),

\[ t=-\frac1{144}\left\langle\frac{\bigl|\sum_j\hat{\mathbf r}_je^{i\mathbf k\cdot\mathbf r_j}\bigr|^2}{1-\lambda(\mathbf k)}\right\rangle_{\mathbf k}. \]

Evaluating the average on midpoint grids of 40 and 80 points per direction and extrapolating gives \(t=-0.1227\), \(f_0=0.7815\) and \(g=0.2797\).

Now insert the chemical forces. With \(\Delta=D_A^*-D_B^*\), the wind is

\[ W=\frac{g}{\bar D}\left(c_AD_A^*X_A+c_BD_B^*X_B\right)=-\frac{g\,kT\varphi\,\Delta}{\bar D}\,c', \]

and the two fluxes become

\[ J_A=-N\varphi D_A^*\left[1+\frac{g\,c_A\Delta}{\bar D}\right]c',\qquad J_B=+N\varphi D_B^*\left[1-\frac{g\,c_B\Delta}{\bar D}\right]c'. \]

Since \(\partial c_B/\partial x=-c'\), both have the form \(J_i=-ND_i\,\partial c_i/\partial x\), with intrinsic diffusivities

\[ D_A=\varphi D_A^*\left[1+\frac{g\,c_A\Delta}{\bar D}\right],\qquad D_B=\varphi D_B^*\left[1-\frac{g\,c_B\Delta}{\bar D}\right]. \]

The signs can be followed in a couple that is rich in A on the right, with A the faster species. Then A flows left and, because it outruns B, there is a net vacancy flow to the right. The wind pushes all atoms left. It helps A and holds back B, which is moving right.

To find the motion of the lattice, take the frame of the undisturbed ends of the couple. With constant \(N\) the total atomic flux is uniform in that frame and vanishes at the ends, so \(J_A+J_B+Nv=0\) and

\[ v=-\frac{J_A+J_B}{N}=(D_A-D_B)\,c'. \]

The difference of the intrinsic diffusivities is

\[ D_A-D_B=\varphi\left[\Delta+\frac{g\Delta}{\bar D}\left(c_AD_A^*+c_BD_B^*\right)\right]=\varphi\Delta(1+g)=\frac{\varphi\Delta}{f_0}. \]

The composition dependence has cancelled because the bracket in the wind term is \(\bar D\) itself. For \(\Delta>0\) the velocity is directed toward the A-rich side, so inert markers move toward the side rich in the fast species.

The dilute limits show how the correction is shared. As \(c_A\to0\), \(D_A\to\varphi D_A^*\) has no wind correction, and the host carries all of it: \(D_B\to\varphi(D_B^*-g\Delta)\). As \(c_A\to1\) the roles are exchanged. The difference is \(\varphi\Delta/f_0\) in both limits. The formula for \(D_B\) turns negative when \(g\,c_B\Delta>\bar D\). With \(\rho=D_A^*/D_B^*\) this is \(\rho(c_B-f_0)>c_B\), which needs more than 78 % of the slow species in fcc and a tracer ratio above \(c_B/(c_B-f_0)\). A negative value cannot occur in the random alloy with fixed exchange rates: the sum rule derived below gives \(D_A/D_B=w_A/w_B\) at \(\varphi=1\), where \(w_A\) and \(w_B\) are the exchange rates of the two species, so the two never differ in sign. Nor can both be negative, because the entropy production is proportional to \(D_A/c_A+D_B/c_B\) and must be positive. The copper–nickel example is far from this range.

The velocity factor can be examined without Manning's two postulates. Let \(w_A\) and \(w_B\) be the rates at which A and B atoms exchange with a neighbouring vacancy, and \(\mathbf R_A\), \(\mathbf R_B\) the summed displacements of all atoms of each species. In units of \(N/kT\), \(L_{ij}\) is the long-time growth rate of \(\langle\mathbf R_i\cdot\mathbf R_j\rangle/6\) per atom. Consider \(\mathbf Y=\mathbf R_A/w_A+\mathbf R_B/w_B\). An atom next to the vacancy jumps at rate \(w_i\) but contributes its jump vector divided by \(w_i\), so the mean rate of change of \(\mathbf Y\) is the sum of all neighbour vectors, which is zero in every configuration. Increments of \(\mathbf Y\) are thus uncorrelated with earlier jumps, and, because the equilibrium motion is reversible in time, with later jumps too. Each jump is correlated with itself alone, which gives the sum rule

\[ \frac{L_{Aj}}{w_A}+\frac{L_{Bj}}{w_B}=c_jK, \]

where \(K\) is the diffusivity that an atom of unit rate would have without correlation. At \(\varphi=1\) the flux equations give \(D_A=L_{AA}/c_A-L_{AB}/c_B\) and \(D_B=L_{BB}/c_B-L_{AB}/c_A\). Eliminating \(L_{AA}=w_Ac_AK-(w_A/w_B)L_{AB}\) and \(L_{BB}=w_Bc_BK-(w_B/w_A)L_{AB}\) and collecting terms,

\[ D_A-D_B=(w_A-w_B)\left[K-\frac{L_{AB}}{c_Aw_B}-\frac{L_{AB}}{c_Bw_A}\right]. \]

Let both rates approach 1. In the bracket the equal-rate value of \(L_{AB}\) suffices. There A and B are mere labels on a pure crystal. Its total coefficient \(K\) consists of \(f_0K\) from each atom with itself and \((1-f_0)K\) from different atoms, of which the fraction \(c_Ac_B\) pairs an A with a B. So \(L_{AB}=c_Ac_B(1-f_0)K\), and the bracket is \(K[1-(1-f_0)(c_B+c_A)]=f_0K\).

The tracer difference is needed to the same order. To first order in the rate changes, the surroundings affect a tagged A and a tagged B equally, so the difference comes from the atom's own rate \(w\) in a host of unit rate. With the vacancy at \(\mathbf r_j\), let the mean direction of the next jump of the tagged atom be \(s\hat{\mathbf r}_j\). The vacancy exchanges with it at rate \(w\), or leaves by one of eleven host exchanges, after which the mean direction is again proportional to \(s\), with coefficients set by the host. Therefore \((11+w)s=w+\beta s\), where \(\beta\) does not depend on \(w\). With \(h=11-\beta\) this gives \(s=w/(w+h)\) and \(t=-s\), hence

\[ f=\frac{1+t}{1-t}=\frac{h}{2w+h},\qquad D^*=Kwf,\qquad \left.\frac{dD^*}{dw}\right|_{w=1}=K\frac{h^2}{(2+h)^2}=f_0^2K. \]

The ratio of the two differences is \(f_0K/(f_0^2K)=1/f_0\). Within this random-alloy model the factor is exact for nearly equal rates, at any composition.

Stronger contrast requires simulation. One vacancy was moved at random in a periodic fcc cell with 215 atoms, in 1100 independent copies of each alloy. Displacements were recorded over six periods of 4000 attempted exchanges, and the \(L_{ij}\) were fitted by least squares subject to the sum rule. The ratio of \(D_A-D_B\) at \(\varphi=1\) to \(D_A^*-D_B^*\), with its standard error, came out as follows.

| \(w_A/w_B\) | \(c_A\) | \(D_A^*/D_B^*\) | velocity factor |
|---|---|---|---|
| 1.5 | 0.50 | 1.38 | 1.259 ± 0.012 |
| 3 | 0.50 | 2.38 | 1.312 ± 0.015 |
| 5 | 0.30 | 3.22 | 1.353 ± 0.011 |

Darken's value would be 1. The cell is small: for a pure crystal its correlation factor is 0.786 (0.787 in the simulation), or \(1/f_0=1.27\), and the first row agrees with this to about one standard error. The other rows lie 2.5 % and 5.7 % above 1.280. Stopping after 2000 exchanges gives 1.309 and 1.346, but these values come from the same trajectories and do not exclude a time bias as large as the quoted errors. In the last alloy the total mobility under equal forces is 1.327 times \(\bar D\) in this cell, and the fitted \(L_{AA}\), \(L_{AB}\) and \(L_{BB}\) would require \(\gamma\) to be about 0.38, 0.29 and 0.34, where the first postulate allows only one value. These numbers are not converged to the digits shown. With the coefficients taken from late-time slopes of the mean-square displacements, the last row becomes 1.368 ± 0.008 in the same cell. In a cell of 999 atoms the three factors become 1.289 ± 0.006, 1.320 ± 0.004 and 1.376 ± 0.004, the last two 3 % and 7.5 % above 1.280; for the last alloy the equal-force factor becomes 1.341 and the three values of \(\gamma\) become 0.41, 0.29 and 0.35. The deviations therefore do not come from the small cell. At \(w_A/w_B=5\) and \(c_A=0.50\) the larger cell gives 1.372 ± 0.003, so between these two compositions the deviation follows the contrast.

In a diffusion couple the gradient is not held fixed, because the wind also changes the rate of mixing. In the frame of the ends, the flux of A is

\[ J_A+Nc_Av=-N\left[D_A-c_A(D_A-D_B)\right]c'=-N\tilde D\,c',\qquad \tilde D=c_BD_A+c_AD_B. \]

Inserting the intrinsic diffusivities, the wind terms combine to \(g\,c_Ac_B\Delta(D_A^*-D_B^*)/\bar D\), so

\[ \tilde D=\varphi\,(c_BD_A^*+c_AD_B^*)\,S,\qquad S=1+\frac{g\,c_Ac_B\Delta^2}{\bar D\,(c_BD_A^*+c_AD_B^*)}. \]

Multiplying out the denominator and using \((c_A+c_B)^2=1\) gives \(c_Ac_B\Delta^2+D_A^*D_B^*\). The fraction multiplying \(g\) therefore lies between 0 and 1, and \(1\le S\le1+g=1/f_0\).

From here on \(t\) denotes the time since the two halves of the couple were joined, not the mean cosine. For a small concentration step \(\Delta c\) the coefficients are nearly constant. The profile is an error function of \(x/(2\sqrt{\tilde Dt})\), with slope \(\Delta c/(2\sqrt{\pi\tilde Dt})\) at the original interface. A marker placed there moves much less than the width of the profile, so this slope may be used throughout. Its velocity falls as \(t^{-1/2}\), and integration gives the shift

\[ x_K=2vt=(D_A-D_B)\,\Delta c\,\sqrt{\frac{t}{\pi\tilde D}}. \]

The wind multiplies the shift by \(1/(f_0\sqrt S)\). By the bounds on \(S\), this lies between \(1/\sqrt{f_0}\) and \(1/f_0\): the rise in velocity at a given gradient is partly offset by a flatter profile.

Take a copper–nickel couple with 45 and 55 at.% Cu on its two sides, held at 1273 K for 100 h, with A = Cu. The inputs are round numbers in the rough range of this system: \(D_{\rm Cu}^*=1.0\times10^{-10}\) and \(D_{\rm Ni}^*=4.0\times10^{-11}\) cm²/s. The thermodynamics is that of a regular solution with a critical temperature \(T_c=600\) K, for which \(\mu_A=kT\ln c_A+2kT_cc_B^2\) plus a constant. Differentiation gives

\[ \varphi=1-4c_Ac_B\frac{T_c}{T}=1-\frac{600}{1273}=0.529 \]

at \(c_A=1/2\). There \(\bar D=7.0\times10^{-11}\) cm²/s and \(\Delta=6.0\times10^{-11}\) cm²/s, so the wind correction is \(0.2797\times0.5\times6/7=0.120\). The intrinsic diffusivity of copper rises from 5.29 to \(5.92\times10^{-11}\) cm²/s, and that of nickel falls from 2.11 to \(1.86\times10^{-11}\) cm²/s. Their difference grows from 3.17 to \(4.06\times10^{-11}\) cm²/s, by the factor 1.280.

Interdiffusion changes much less: \(S=1+0.2797\times0.25\times36/49=1.051\), and \(\tilde D\) rises from 3.70 to \(3.89\times10^{-11}\) cm²/s. After 100 h the slope at the interface is \(7.73\times10^{-4}\) per µm without the wind and \(7.54\times10^{-4}\) per µm with it. The marker velocity is then 8.8 nm/h in Darken's form and 11.0 nm/h in Manning's. The shifts are 1.77 µm and 2.20 µm, in the ratio \(1.2797/\sqrt{1.0514}=1.248\). With these inputs, Manning's wind adds about 25 % to the marker shift and 5 % to the interdiffusion coefficient, so markers are the more sensitive probe of it.

Real couples depart from the model in several ways. In copper–nickel the tracer diffusivities rise steeply with copper content. If both rise a hundredfold from nickel to copper, a rough figure, a finite-difference solution of the diffusion equation, with Manning's intrinsic diffusivities at each composition, gives a shift of 2.21 µm, and the ratio to Darken's value stays at 1.248; the step in composition is small enough for the constant-coefficient formula. Unequal atomic volumes \(V_i\) matter more. The condition of no net volume flow replaces \(D_A-D_B\) by \((V_AD_A-V_BD_B)/\bar V\), where \(\bar V\) is the mean atomic volume. If copper atoms are taken to occupy 7 % more volume than nickel atoms, a rough figure, the velocity at equal gradient rises by about 7 %. In the simulated alloy with tracer ratio 2.38 the velocity factor differs from 1.280 by only a few per cent, but there the exchange rates are fixed by the species of the jumping atom. The steep rise of the tracer diffusivities does not settle whether this holds in copper–nickel. It can come from a larger equilibrium vacancy fraction, which scales both diffusivities alike, or from exchange rates that depend on the neighbouring atoms. Neither the sum rule nor the simulation covers the second case, so for this alloy the factor 1.280 is an estimate of unknown error.

Vacancy equilibrium requires sinks that are close together compared with the diffusion zone. If sinks are a distance \(l\) apart and the zone has width \(\ell=\sqrt{2\tilde Dt}\), vacancies must be supplied at a rate of order \(v/\ell\) per site. This builds up an excess site fraction of order \((v/\ell)\,l^2/D_V\), where \(D_V\) is the vacancy diffusivity, and the excess drives a back-flow of order \(v(l/\ell)^2\). For a rough dislocation density of \(10^7\) cm⁻², \(l=3.2\) µm and \(\ell=53\) µm, so the back-flow is about 0.4 %. It scales inversely with the density, which is assumed here and can be lower after a long anneal: at \(10^6\) cm⁻² it is about 4 %, and at \(10^5\) cm⁻² it is comparable with the wind correction itself. With sinks as far apart as the zone is wide, the estimate reaches order one, and the velocity formula fails.

Random mixing is also an idealisation when \(\varphi\ne1\), since the interaction that lowers \(\varphi\) makes like atoms cluster. In the quasi-chemical approximation with twelve neighbours and equal fractions, the probability that a neighbour is of the other species is \((1-\alpha)/2\), with \(\alpha=\tanh[T_c/(12T)]=0.04\). The departure from randomness is small here; its effect on the wind has not been calculated. The input data set a further limit. A copper tracer diffusivity 10 % higher would raise \(\Delta\) from 6.0 to \(7.0\times10^{-11}\) cm²/s, or by 17 %, which is more than half of the wind's 28 % at equal gradient. To identify the vacancy wind from marker motion in such a couple, both tracer diffusivities must be known to within a few per cent at the marker composition, and, if only the shift is measured, the thermodynamic factor enters as \(\sqrt\varphi\). If \(\tilde D\) is taken from the profile of the same couple, \(\varphi\) cancels in \((D_A-D_B)/\tilde D\), which the wind raises by \(1/(f_0S)=1.217\) with these inputs.
